# Thermal Sommerfeld factor for electron capture at a singly charged defect: a numerical check

```python
"""
Result under test: for an electron captured at a defect of charge +e, the
Maxwell average of the strong-attraction Sommerfeld factor is
    <s> = 4 sqrt(pi R / kT),
about 7.3 for mass 0.2, permittivity 10 and 300 K.
Symbols: a = effective Bohr radius, R = effective Rydberg, b = R/kT,
k = wavenumber in units of 1/a, s = density at the defect relative to a
plane wave, v = sqrt(E/kT). Radial equations use lengths in a, energies in R.
The GaN parameters are rough typical values.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

MASS, EPS, TEMP = 0.2, 10.0, 300.0
RYDBERG_EV = const.value("Rydberg constant times hc in eV")
BOHR_NM = const.value("Bohr radius") * 1e9
KB_EV = const.k / const.e


def ratio_b(temp, mass=MASS, eps=EPS):
    return RYDBERG_EV * mass / eps**2 / (KB_EV * temp)


def sommerfeld(k):
    x = 2 * np.pi / k
    return x / (-np.expm1(-x))


def strong_average(b):
    return 4 * np.sqrt(np.pi * b)


def speed_nodes(count, vmax):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * vmax * (x + 1), 0.5 * vmax * w


V, W = speed_nodes(200, 7.0)


def maxwell_average(function, b):
    weight = 4 / np.sqrt(np.pi) * V**2 * np.exp(-V**2)
    return np.sum(W * weight * function(V / np.sqrt(b)))


def radial_enhancement(k, screening, rmax, h=0.01):
    """Integrate the s-wave equation outward; return density ratio at r=0."""
    k = np.asarray(k, dtype=float)
    steps = int(rmax / h)

    def wave2(r):
        return k**2 + 2 * np.exp(-r / screening) / r

    def start(r):
        return r - r**2 + (2 - k**2 + 2 / screening) * r**3 / 6

    c = h * h / 12
    before, now = start(h), start(2 * h)
    q_before, q_now = wave2(h), wave2(2 * h)
    older = before
    for j in range(3, steps + 2):
        q_next = wave2(j * h)
        after = (2 * (1 - 5 * c * q_now) * now
                 - (1 + c * q_before) * before) / (1 + c * q_next)
        older, before, now = before, now, after
        q_before, q_now = q_now, q_next
    r = steps * h
    slope = (now - older) / (2 * h)
    local = np.sqrt(wave2(r))
    dlocal = -np.exp(-r / screening) / r * (1 / r + 1 / screening) / local
    amp2 = local * before**2 + (slope + dlocal * before / (2 * local))**2 / local
    return 1 / (k * amp2)


# Scales of the example
b = ratio_b(TEMP)
kT = KB_EV * TEMP
rydberg = RYDBERG_EV * MASS / EPS**2
a_nm = BOHR_NM * EPS / MASS
strong = strong_average(b)
full = maxwell_average(sommerfeld, b)

# The Coulomb factor against direct integration of the wave equation
k_test = np.array([0.3, 1.0, 2.0, 4.0])
s_numeric = radial_enhancement(k_test, 1e9, 200.0)
s_formula = sommerfeld(k_test)
coulomb_error = np.max(np.abs(s_numeric / s_formula - 1))
assert coulomb_error < 3e-3, coulomb_error

# Closed-form thermal average against quadrature, and the strong limit
strong_quad = maxwell_average(lambda k: 2 * np.pi / k, b)
assert abs(strong_quad / strong - 1) < 1e-9
assert abs(strong - 7.3) < 0.05 and abs(full - 7.3) < 0.1
b_cold = ratio_b(30.0)
assert abs(maxwell_average(sommerfeld, b_cold) / strong_average(b_cold) - 1) < 1e-3

# Hydrogenic states in equilibrium with the band
n = np.arange(1, 3001)
lambda3 = (4 * np.pi * b)**1.5
bound_terms = lambda3 * np.exp(b / n**2) / (np.pi * n**3)
bound = bound_terms.sum()

# Bound plus continuum against diagonalization in a large sphere
h_box, r_box = 0.005, 20.0
r = np.arange(1, int(round(r_box / h_box))) * h_box
energy, vec = eigh_tridiagonal(2 / h_box**2 - 2 / r,
                               -np.ones(len(r) - 1) / h_box**2,
                               select="v", select_range=(-5.0, 30.0))
slope0 = vec[0] / np.sqrt(h_box) / (h_box * (1 - h_box))
box_total = lambda3 * np.sum(slope0**2 * np.exp(-b * energy)) / (4 * np.pi)
assert abs(box_total / (bound + full) - 1) < 2e-3, (box_total, bound + full)

# Finite capture region: mean s-wave density inside a small sphere
radius_nm = 0.3
radius = radius_nm / a_nm
x_r, w_r = np.polynomial.legendre.leggauss(12)
x_r, w_r = 0.5 * radius * (x_r + 1), 0.5 * radius * w_r


def density_in_sphere(k):
    coeff = [np.zeros_like(k), np.ones_like(k)]
    for j in range(1, 25):
        coeff.append(-(2 * coeff[j] + k**2 * coeff[j - 1]) / (j * (j + 1)))
    u = sum(c[:, None] * x_r[None, :]**j for j, c in enumerate(coeff))
    return 3 / radius**3 * np.sum(w_r * u**2, axis=1)


finite = maxwell_average(lambda k: sommerfeld(k) * density_in_sphere(k), b)
cusp_estimate = 1 - 1.5 * radius
assert abs(finite / full - cusp_estimate) < 0.02

# Free-carrier screening
v_s, w_s = speed_nodes(60, 5.0)
weight_s = w_s * 4 / np.sqrt(np.pi) * v_s**2 * np.exp(-v_s**2)
screened = {}
for density in (1e17, 1e18):
    debye_nm = 1e9 * np.sqrt(EPS * const.epsilon_0 * const.k * TEMP
                             / (const.e**2 * density * 1e6))
    lam = debye_nm / a_nm
    s_values = radial_enhancement(v_s / np.sqrt(b), lam, 15 * lam)
    screened[density] = (debye_nm, np.sum(weight_s * s_values))

# Degeneracy
thermal_wave_nm = a_nm * np.sqrt(4 * np.pi * b)
band_density = 2 / (thermal_wave_nm * 1e-7)**3


def fermi_half(z):
    return float(mp.re(-mp.polylog(1.5, -z)))


z = brentq(lambda t: fermi_half(t) - 1e18 / band_density, 1e-6, 0.99)
occupation = W * V**2 / (np.exp(V**2) / z + 1)
degenerate = np.sum(occupation * sommerfeld(V / np.sqrt(b))) / occupation.sum()
strong_deg = np.sum(occupation * 2 * np.pi * np.sqrt(b) / V) / occupation.sum()
# The Fermi integrand in v is smooth and negligible at the upper limit.
assert abs(strong_deg / (strong * np.log1p(z) / fermi_half(z)) - 1) < 1e-6

# Fields, in MV/cm (1 V/nm = 10 MV/cm)
own_field = 10 * const.e / (4 * np.pi * const.epsilon_0 * EPS
                            * (a_nm * 1e-9)**2) * 1e-9
thermal_field = 10 * kT / a_nm

print(f"Effective mass: {MASS:.2f} electron masses")
print(f"Static relative permittivity: {EPS:.1f}")
print(f"Temperature: {TEMP:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Effective Rydberg R: {rydberg:.5f} eV")
print(f"Effective Bohr radius a: {a_nm:.3f} nm")
print(f"R/kT: {b:.4f} (no unit)")
print(f"2 pi eta at E = kT: {2*np.pi*np.sqrt(b):.3f} (no unit)")
print(f"Full s at E = kT: {sommerfeld(1/np.sqrt(b)):.3f} (no unit)")
print(f"Strong-attraction average: {strong:.3f} (no unit)")
print(f"Same average by quadrature: {strong_quad:.3f} (no unit)")
print(f"Full Sommerfeld average: {full:.3f} (no unit)")
print(f"Strong form too low by: {100*(1-strong/full):.2f} %")
print(f"Strong s at mean energy 1.5 kT: {2*np.pi*np.sqrt(b/1.5):.3f} (no unit)")
for kk, sn, sf in zip(k_test, s_numeric, s_formula):
    print(f"ka = {kk:.1f}: s integrated {sn:.4f}, formula {sf:.4f} (no unit)")
for temp in (100.0, 300.0, 450.0, 600.0, 3000.0):
    bt = ratio_b(temp)
    ft = maxwell_average(sommerfeld, bt)
    assert ft > strong_average(bt)
    print(f"T = {temp:.0f} K: strong {strong_average(bt):.3f}, full {ft:.3f} (no unit)")
print(f"Thermal wavelength: {thermal_wave_nm:.2f} nm")
print(f"Hydrogenic n=1 equilibrium term: {bound_terms[0]:.2f} (no unit)")
print(f"All hydrogenic equilibrium terms: {bound:.2f} (no unit)")
print(f"Bound terms / continuum average: {bound/full:.2f} (no unit)")
print(f"Bound + continuum, formula: {bound+full:.3f} (no unit)")
print(f"Bound + continuum, sphere: {box_total:.3f} (no unit)")
print(f"Capture-region radius: {radius_nm:.2f} nm")
print(f"Average with finite region: {finite:.3f} (no unit)")
print(f"Finite-region ratio: {finite/full:.3f}, cusp estimate {cusp_estimate:.3f}")
for density, (debye_nm, value) in screened.items():
    print(f"n = {density:.0e} cm^-3: Debye length {debye_nm:.2f} nm")
    print(f"  screened average {value:.3f}, change {100*(value/full-1):+.1f} %")
print(f"Band effective density: {band_density:.3e} cm^-3")
print(f"Degenerate average at 1e18 cm^-3: {degenerate:.3f} (no unit)")
print(f"Change by degeneracy: {100*(degenerate/full-1):+.1f} %")
for mass, eps in ((0.22, 10.0), (0.20, 9.0)):
    alt = maxwell_average(sommerfeld, ratio_b(TEMP, mass, eps))
    print(f"Mass {mass:.2f}, permittivity {eps:.1f}: full average {alt:.3f}")
print(f"Defect field at distance a: {own_field:.3f} MV/cm")
print(f"Field dropping kT/e over a: {thermal_field:.3f} MV/cm")
print("OK")
```

Printed output:

```
Effective mass: 0.20 electron masses
Static relative permittivity: 10.0
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Effective Rydberg R: 0.02721 eV
Effective Bohr radius a: 2.646 nm
R/kT: 1.0526 (no unit)
2 pi eta at E = kT: 6.446 (no unit)
Full s at E = kT: 6.457 (no unit)
Strong-attraction average: 7.274 (no unit)
Same average by quadrature: 7.274 (no unit)
Full Sommerfeld average: 7.308 (no unit)
Strong form too low by: 0.47 %
Strong s at mean energy 1.5 kT: 5.263 (no unit)
ka = 0.3: s integrated 20.9440, formula 20.9440 (no unit)
ka = 1.0: s integrated 6.2950, formula 6.2949 (no unit)
ka = 2.0: s integrated 3.2835, formula 3.2835 (no unit)
ka = 4.0: s integrated 1.9836, formula 1.9830 (no unit)
T = 100 K: strong 12.599, full 12.602 (no unit)
T = 300 K: strong 7.274, full 7.308 (no unit)
T = 450 K: strong 5.939, full 6.001 (no unit)
T = 600 K: strong 5.143, full 5.231 (no unit)
T = 3000 K: strong 2.300, full 2.626 (no unit)
Thermal wavelength: 9.62 nm
Hydrogenic n=1 equilibrium term: 43.87 (no unit)
All hydrogenic equilibrium terms: 47.64 (no unit)
Bound terms / continuum average: 6.52 (no unit)
Bound + continuum, formula: 54.946 (no unit)
Bound + continuum, sphere: 54.947 (no unit)
Capture-region radius: 0.30 nm
Average with finite region: 6.140 (no unit)
Finite-region ratio: 0.840, cusp estimate 0.830
n = 1e+17 cm^-3: Debye length 11.95 nm
  screened average 7.270, change -0.5 %
n = 1e+18 cm^-3: Debye length 3.78 nm
  screened average 7.211, change -1.3 %
Band effective density: 2.244e+18 cm^-3
Degenerate average at 1e18 cm^-3: 6.885 (no unit)
Change by degeneracy: -5.8 %
Mass 0.22, permittivity 10.0: full average 7.658
Mass 0.20, permittivity 9.0: full average 8.106
Defect field at distance a: 0.206 MV/cm
Field dropping kT/e over a: 0.098 MV/cm
OK
```
